# Exchange and the helium 1s2s splitting with hydrogenic orbitals

## Problem

A helium-like atom or ion has two electrons and a fixed nucleus of charge $Z$. One electron is in 1s and the other in 2s, and both orbitals are those of a single electron in the field of the bare nucleus. Relativity is neglected. Hartree atomic units are used, so lengths are in bohr and energies in hartree unless another unit is given.

1. Find the direct integral $J$ and the exchange integral $K$ of the two orbitals as functions of $Z$.
2. Find the splitting between the singlet and the triplet to first order in the electron repulsion.
3. The measured splitting in helium is roughly 0.8 eV. Compare it with the first-order result and account for the difference.

The two integrals are

$$J=\iint \frac{|\psi_{1s}(\mathbf r_1)|^2\,|\psi_{2s}(\mathbf r_2)|^2}{r_{12}}\,d^3r_1\,d^3r_2,$$

$$K=\iint \frac{\psi_{1s}(\mathbf r_1)\psi_{2s}(\mathbf r_1)\,\psi_{1s}(\mathbf r_2)\psi_{2s}(\mathbf r_2)}{r_{12}}\,d^3r_1\,d^3r_2 .$$

The orbitals are real. $J$ is the repulsion between two charge clouds. $K$ is the repulsion of the overlap density $\psi_{1s}\psi_{2s}$ with itself.

## A first estimate by scaling

The hydrogenic orbitals depend on position through $Z\mathbf r$. If lengths are measured in units of $1/Z$, the normalized densities keep their form and $1/r_{12}$ acquires a factor $Z$. Both integrals are therefore proportional to $Z$, and only two pure numbers remain to be found.

For $J$, the 1s cloud is much smaller than the 2s cloud. Seen from outside, it acts as a unit charge at the nucleus. The repulsion is then the mean of $1/r$ in the 2s orbital, which is $Z/n^2=Z/4$ for $n=2$. Hence $J\approx Z/4$.

For $K$, the overlap density matters mainly where 1s is large, within a few times $1/Z$ of the nucleus. At the nucleus $|\psi_{ns}(0)|^2=Z^3/(\pi n^3)$, so $\psi_{2s}$ is smaller than $\psi_{1s}$ by the factor $1/\sqrt8$. If this ratio held throughout the core, the overlap density would be $|\psi_{1s}|^2/\sqrt8$. A unit charge of size $1/Z$ has a self-repulsion of order $Z$, and the overlap density enters twice, so $K\sim Z/8$.

The estimated splitting $2K\sim Z/4$ would be half a hartree in helium. The estimate of $K$ ignores the node of the 2s orbital, so it can be trusted for the power of $Z$ but hardly for the number.

## Exact solution

### Spin and the sign of the exchange term

The total wavefunction must change sign when the electrons are interchanged. The singlet spin function is antisymmetric, so it needs a symmetric spatial function. The triplet spin functions are symmetric and need an antisymmetric one:

$$\Psi_\pm=\frac{1}{\sqrt2}\left[\psi_{1s}(\mathbf r_1)\psi_{2s}(\mathbf r_2)\pm\psi_{2s}(\mathbf r_1)\psi_{1s}(\mathbf r_2)\right],$$

with $+$ for the singlet and $-$ for the triplet. In the expectation value of $1/r_{12}$, the two squared terms each give $J$ and the two cross terms each give $\pm K$. With the prefactor $\tfrac12$,

$$\left\langle \frac1{r_{12}}\right\rangle_\pm=\tfrac12(2J\pm2K)=J\pm K .$$

The one-electron energies are $-Z^2/2$ and $-Z^2/8$, so to first order

$$E_\pm=-\frac{5Z^2}{8}+J\pm K,\qquad E_+-E_-=2K .$$

The configuration 1s2p has the same zeroth-order energy. It has a different total orbital angular momentum, however, so the repulsion does not mix it with 1s2s, and the simple first-order formula applies.

### Reduction to radial integrals

Set $Z=1$; the factor $Z$ is restored at the end. The radial functions $u=rR$, normalized by $\int_0^\infty u^2\,dr=1$, are

$$u_1=2r\,e^{-r},\qquad u_2=\frac{r}{\sqrt2}\left(1-\frac r2\right)e^{-r/2}.$$

Since s orbitals have no angular dependence, $1/r_{12}$ may be averaged over the angle between $\mathbf r_1$ and $\mathbf r_2$. With $c$ the cosine of this angle,

$$\frac12\int_{-1}^{1}\frac{dc}{\sqrt{r_1^2+r_2^2-2r_1r_2c}}
=\frac{(r_1+r_2)-|r_1-r_2|}{2r_1r_2}=\frac1{r_>},$$

where $r_>$ is the larger radius. The last step holds because the numerator is twice the smaller radius. All integrals below use

$$\int_0^\infty r^n e^{-ar}\,dr=\frac{n!}{a^{n+1}} .$$

### The direct integral

The potential of the 1s cloud at radius $r$ comes from the charge inside $r$, which acts as if it were at the centre, and from the shells outside:

$$V_1(r)=\frac1r\int_0^r4t^2e^{-2t}\,dt+\int_r^\infty4t\,e^{-2t}\,dt .$$

Integration by parts gives $1-(1+2r+2r^2)e^{-2r}$ for the first integral and $(1+2r)e^{-2r}$ for the second. Therefore

$$V_1=\frac1r-\left(\frac1r+2+2r\right)e^{-2r}+(1+2r)e^{-2r}
=\frac1r-\left(1+\frac1r\right)e^{-2r}.$$

The first term is the potential of a point charge. The second is the reduction felt by an electron that penetrates the cloud. The density of the other electron is

$$u_2^2=\frac{r^2}{2}\left(1-r+\frac{r^2}{4}\right)e^{-r}.$$

The point-charge part of $J=\int_0^\infty u_2^2V_1\,dr$ is

$$\frac12\int_0^\infty\left(r-r^2+\frac{r^3}{4}\right)e^{-r}dr
=\frac12\left(1-2+\frac32\right)=\frac14 .$$

For the penetration part, first multiply out

$$(r^2+r)\left(1-r+\frac{r^2}{4}\right)=r-\frac34r^3+\frac14r^4 ,$$

where the terms in $r^2$ cancel. The amount to be subtracted is then

$$\frac12\int_0^\infty\left(r-\frac34r^3+\frac14r^4\right)e^{-3r}dr
=\frac12\left(\frac19-\frac1{18}+\frac2{81}\right)=\frac{13}{324}.$$

Hence $J=\tfrac{81}{324}-\tfrac{13}{324}=\tfrac{68}{324}=\tfrac{17}{81}$ at $Z=1$, and in general

$$\boxed{J=\frac{17Z}{81}}$$

### The exchange integral

The radial form of $K$ contains $u_1u_2$ at both radii. Write the kernel as

$$\frac1{r_>}=\int_{r_>}^\infty\frac{ds}{s^2}.$$

For a given $s$, the condition $s>r_>$ means that both radii are smaller than $s$. Doing the integrals over $r_1$ and $r_2$ first gives the same factor twice:

$$K=\int_0^\infty\frac{Q(s)^2}{s^2}\,ds,\qquad Q(s)=\int_0^s u_1u_2\,dr .$$

$Q(s)$ is the overlap charge enclosed by a sphere of radius $s$. The integrand is nowhere negative, so $K>0$, and in first order the triplet lies below the singlet.

The product of the orbitals is

$$u_1u_2=\sqrt2\,r^2\left(1-\frac r2\right)e^{-3r/2}.$$

It is a derivative in disguise, because

$$\frac{d}{dr}\left(r^3e^{-3r/2}\right)=3r^2\left(1-\frac r2\right)e^{-3r/2}.$$

Therefore $Q(s)=\tfrac{\sqrt2}{3}s^3e^{-3s/2}$. This vanishes as $s\to\infty$, as the orthogonality of the orbitals requires. Inserting it,

$$K=\frac29\int_0^\infty s^4e^{-3s}\,ds=\frac29\cdot\frac{24}{243}=\frac{16}{729}$$

at $Z=1$, and with the factor $Z$ restored

$$\boxed{K=\frac{16Z}{729}},\qquad E_+-E_-=\frac{32Z}{729}.$$

### Numbers for helium

With $Z=2$,

$$J=\frac{34}{81}=0.4198,\qquad K=\frac{32}{729}=0.0439 .$$

The first-order energies are

$$E_+=-2.5000+0.4198+0.0439=-2.0364,$$

$$E_-=-2.5000+0.4198-0.0439=-2.1241,$$

where the last digits follow from the unrounded integrals. The splitting is $2K=0.0878$ hartree, or 2.39 eV. This is three times the rough measured value of 0.8 eV.

## Comparison

### The scaling estimate and the exact integrals

The estimate $J\approx Z/4$ is the point-charge part of the exact result. Penetration lowers it by $13Z/324$, which is 16% of the estimate.

The estimate $K\sim Z/8$ is too large by a factor of $729/128\approx5.7$. Part of this comes from the rough self-repulsion. For the 1s cloud at $Z=1$ its true value is

$$\int_0^\infty u_1^2V_1\,dr=4\left(\frac14-\frac1{32}-\frac1{16}\right)=\frac58 ,$$

which changes the estimate to $5Z/64$. This is still too large by a factor of about 3.6. The remaining error lies in the assumed constant ratio of the orbitals. In fact $\psi_{2s}$ changes sign at $r=2/Z$, and the overlap density has a positive inner part and a negative outer part of equal total charge. The inner charge is $Q(2)=\tfrac{8\sqrt2}{3}e^{-3}\approx0.19$, whereas the estimate assumed $1/\sqrt8\approx0.35$.

### First order and the real splitting

The integrals are correct, so the discrepancy in helium must come from their use. In lengths scaled by $Z$, the Hamiltonian divided by $Z^2$ is that of two independent electrons at unit nuclear charge plus $1/(Zr_{12})$. The expansion parameter is $1/Z$, and the splitting has the form

$$E_+-E_-=\frac{32Z}{729}+a+\frac bZ+\dots$$

with constants $a$ and $b$. First order gives the leading term at large $Z$. In helium the parameter is one half, and the correction need not be small.

To see the correction, both levels can be calculated by configuration interaction. The wavefunction is a combination of symmetric (singlet) or antisymmetric (triplet) products of 18 radial functions, each an exponential times a polynomial, and the Hamiltonian matrix is diagonalized. The 1s2s singlet is the second singlet root, above the ground state; the 1s2s triplet is the lowest triplet root. Since only s orbitals enter, angular correlation is left out, as are relativity and nuclear motion. For helium this gives

$$E_+=-2.1442,\qquad E_-=-2.1743,$$

a splitting of 0.0301 hartree, or 0.82 eV. Going from 14 to 18 functions changes it by about $10^{-6}$ hartree, so the radial basis is converged. The omitted angular correlation matters more: with a basis that depends on $r_{12}$ the levels move to $-2.1460$ and $-2.1752$, and the splitting drops to 0.0293 hartree, or 0.80 eV. The result agrees with the measured size to the accuracy with which that size is given here.

Both levels lie below their first-order values, the singlet by 0.108 hartree and the triplet by 0.050 hartree. The unequal lowering removes about two thirds of the first-order splitting.

The same calculation for other nuclear charges gives these ratios:

| $Z$ | splitting$/2K$ |
|---:|---:|
| 2 | 0.343 |
| 5 | 0.722 |
| 10 | 0.860 |
| 50 | 0.972 |

From $Z=5$ onward the ratios follow $1-1.4/Z$ closely, which is the form expected from the first two terms of the expansion. At $Z=2$ these two terms would give 0.30 instead of 0.343, so later terms are visible. The coefficient 1.4 belongs to the calculation with s orbitals only. With angular correlation included, $a=-0.0671$, the coefficient is 1.53, and the four ratios become 0.333, 0.708, 0.850 and 0.970; two terms then give 0.24 at $Z=2$. The entry for $Z=50$ illustrates the non-relativistic model and does not describe a real ion, for which relativity matters.

### The role of screening

The bare 2s orbital in helium feels the full charge 2 everywhere. A real outer electron spends most of its time outside the 1s cloud, where the net charge is close to 1. Its orbital should be larger and its amplitude in the core smaller. Since $K$ is quadratic in that amplitude, it should drop strongly.

This can be examined by keeping the 1s orbital fixed and finding the lowest orbital orthogonal to it in the field of the nucleus plus the 1s cloud. In the same 18 functions, the mean radius rises from 3.00 to 4.69 bohr. The exchange integral falls from 0.0439 to 0.0091 hartree, a factor of 4.8. Both changes go in the expected direction. The size of the factor comes from the calculation: the orbital must remain orthogonal to 1s, so it is not simply a stretched 2s orbital, and the factor cannot be read off from the ratio of the radii.

With the screened orbital $2K=0.50$ eV. Screening thus explains why the bare-orbital result is too large, but this simple correction goes too far: 0.50 eV is below the 0.82 eV of the configuration interaction. One missing effect has a definite sign. The singlet 1s2s can mix with the ground configuration $1s^2$, while the triplet cannot, because two electrons in one orbital must form a singlet. If $\phi$ is the outer orbital, the coupling is

$$\sqrt2\iint\frac{|\psi_{1s}(\mathbf r_1)|^2\,\psi_{1s}(\mathbf r_2)\phi(\mathbf r_2)}{r_{12}}\,d^3r_1\,d^3r_2 .$$

The one-electron part vanishes because $\psi_{1s}$ is an eigenfunction of the bare-nucleus Hamiltonian and is orthogonal to $\phi$. Mixing with a lower configuration pushes the upper level up, which widens the splitting. That this is the main reason for the shortfall is a conjecture, since its size was not calculated separately.

### Which energy makes the triplet lower?

In first order the two states have the same kinetic energy and the same nuclear attraction. The triplet is lower because its repulsion is $J-K=0.376$ hartree instead of $J+K=0.464$ hartree. The configuration-interaction states give a different account:

| Energy (hartree) | singlet | triplet |
|---|---:|---:|
| kinetic | 2.1442 | 2.1743 |
| nuclear attraction | −4.5382 | −4.6175 |
| repulsion | 0.2498 | 0.2690 |

The triplet now has the larger repulsion, by 0.0192 hartree. It also has the stronger nuclear attraction, by 0.0793 hartree, and this decides the order. These are the values with s orbitals only; with angular correlation the two differences become 0.0185 and 0.0770 hartree, and the conclusion is unchanged.

The kinetic energy follows from the virial theorem. If all lengths in a wavefunction are divided by $\lambda$, its energy becomes $\lambda^2T+\lambda V$, where $T$ is the kinetic and $V$ the total potential energy. For a stationary state the derivative at $\lambda=1$ vanishes, so $2T+V=0$ and $E=T+V=V/2$. The splitting is therefore half the difference in potential energy:

$$E_+-E_-=\tfrac12\,(0.0793-0.0192)=0.030\ \text{hartree}.$$

The formula $2K$ is thus a difference in repulsion between two states built from the same fixed orbitals. Once each state has its own wavefunction, the triplet is still the lower one, but in helium the reason is no longer a smaller repulsion. The reversal does not carry over to the ions: at $Z=3$ the triplet already has the smaller repulsion again, by about 0.015 hartree, and the difference is larger still at $Z=4$, 5 and 10.
